# Photons per bit for a one-volt swing in a receiverless germanium photodiode: a numerical check

```python
"""
Photons needed to swing a receiverless photodiode node.
Result under test: N = C V / (eta e) for a reverse-biased diode without
leakage, where C is total node capacitance, V is the voltage swing,
e is the elementary charge and eta is collected pairs per incident photon.
With a reset resistor R and a rectangular pulse of length T, N is multiplied
by x/(1-exp(-x)), x = T/(R C).
Internal units: fF, V, fC, ps; hence current is fC/ps = mA and R is kiloohm.
The device values are round model parameters.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

charge = const.e * 1e15             # fC
junction_cap = 0.6                  # fF
parallel_cap = 0.4                  # fF
total_cap = junction_cap + parallel_cap
swing = 1.0                         # V
efficiency = 0.8
pulse = 5.0                         # ps
slot = 100.0                        # ps
resistance = 25.0                   # kiloohm
temperature = 300.0                 # K
wavelength = 1550e-9                # m
saturation_current = 1e-6           # mA
supply = 2.0                        # V

# Electrostatics of one pair: planes in a depleted slab, last plane floating.
planes = 200
link_cap = junction_cap * planes
matrix = (np.diag(np.full(planes, 2 * link_cap))
          - np.diag(np.full(planes - 1, link_cap), 1)
          - np.diag(np.full(planes - 1, link_cap), -1))
matrix[-1, -1] = link_cap + parallel_cap


def node_voltage(electron_plane, hole_plane):
    """Node voltage from Poisson's equation; plane 0 is held fixed."""
    source = np.zeros(planes + 1)
    source[electron_plane] -= charge
    source[hole_plane] += charge
    return np.linalg.solve(matrix, source[1:])[-1]


start_plane = 60
for electron_plane, hole_plane in [(60, 60), (30, 60), (0, 60),
                                   (20, 150), (0, 200)]:
    predicted = (charge * (hole_plane - electron_plane)
                 / (planes * total_cap))
    solved = node_voltage(electron_plane, hole_plane)
    assert abs(solved - predicted) < 1e-8 * charge / total_cap

electron_part = node_voltage(0, start_plane)
full_step = node_voltage(0, planes)
hole_part = full_step - electron_part

# Count pairs one at a time with the electrostatically solved voltage step.
ideal_photons = total_cap * swing / charge
counted_pairs = 0
accumulated = 0.0
while accumulated < swing:
    accumulated += full_step
    counted_pairs += 1
assert counted_pairs == math.ceil(ideal_photons)

# The same light pulse acts on a biased and an unbiased diode.
thermal_voltage = const.k * temperature / const.e
photocurrent = ideal_photons * charge / pulse


def final_voltage(bias):
    def slope(time, voltage):
        dark = saturation_current * np.expm1(
            (voltage - bias) / thermal_voltage)
        return (photocurrent - dark) / total_cap
    solution = solve_ivp(slope, (0, pulse), [0.0], max_step=0.02,
                         rtol=1e-8, atol=1e-10)
    assert solution.success
    return solution.y[0, -1]


biased_swing = final_voltage(supply)
unbiased_swing = final_voltage(0.0)
stall_voltage = thermal_voltage * math.log1p(
    photocurrent / saturation_current)
assert abs(biased_swing - swing) < 1e-4
assert abs(unbiased_swing - stall_voltage) < 1e-4
assert unbiased_swing < swing

# Reset resistor: integrate the pulse and the dark remainder of the slot.
time_constant = resistance * total_cap
ratio = pulse / time_constant
leak_factor = ratio / (-math.expm1(-ratio))
leaky_photons = ideal_photons * leak_factor
efficient_photons = ideal_photons / efficiency
combined_photons = leaky_photons / efficiency
leaky_current = efficiency * combined_photons * charge / pulse


def loaded_node(duration, initial, current):
    solution = solve_ivp(
        lambda time, voltage: (current - voltage / resistance) / total_cap,
        (0, duration), [initial], rtol=1e-9, atol=1e-12)
    assert solution.success
    return solution.y[0, -1]


pulse_end = loaded_node(pulse, 0.0, leaky_current)
slot_end = loaded_node(slot - pulse, pulse_end, 0.0)
predicted_residue = swing * math.exp(-(slot - pulse) / time_constant)
assert abs(pulse_end - swing) < 1e-6
assert abs(slot_end - predicted_residue) < 1e-6
without_extra = loaded_node(pulse, 0.0, photocurrent)
assert without_extra < swing

# Poisson photons followed by random detection, without leakage.
generator = np.random.default_rng(12345)
incident = generator.poisson(efficient_photons, 200000)
collected = generator.binomial(incident, efficiency)
sampled_swing = collected * full_step
shot_noise = math.sqrt(charge * swing / total_cap)
assert abs(sampled_swing.mean() - swing) < 2e-4      # sampling error
assert abs(sampled_swing.std() / shot_noise - 1) < 0.01

# Boltzmann average of the capacitor energy; integration variable in mV.
thermal_energy = const.k * temperature
cap_si = total_cap * 1e-15


def weight(millivolt):
    return math.exp(-cap_si * (millivolt * 1e-3)**2 / (2 * thermal_energy))


norm = quad(weight, -30, 30, points=[0])[0]
second = quad(lambda v: v * v * weight(v), -30, 30, points=[0])[0]
thermal_noise = math.sqrt(thermal_energy / cap_si) * 1e3
assert abs(math.sqrt(second / norm) / thermal_noise - 1) < 1e-6

# Optical energy: sum of photon energies, checked through the frequency.
photon_energy = const.h * const.c / wavelength
optical_energy = ideal_photons * photon_energy * 1e15
combined_energy = combined_photons * photon_energy * 1e15
angular_frequency = 2 * math.pi * const.c / wavelength
assert abs(const.hbar * angular_frequency / photon_energy - 1) < 1e-8

print(f"elementary charge: {charge:.6e} fC")
print(f"junction capacitance: {junction_cap:.1f} fF")
print(f"parallel capacitance: {parallel_cap:.1f} fF")
print(f"total capacitance: {total_cap:.1f} fF")
print(f"target swing: {swing:.1f} V")
print(f"charge for the swing: {total_cap * swing:.3f} fC")
print(f"pair starting position x0/w: {start_plane / planes:.2f}")
print(f"step from electron drift: {electron_part * 1e6:.2f} microvolt")
print(f"step from hole drift: {hole_part * 1e6:.2f} microvolt")
print(f"step per collected pair: {full_step * 1e6:.2f} microvolt")
print(f"ideal mean photons, bright bit: {ideal_photons:.1f}")
print(f"whole pairs counted to reach target: {counted_pairs}")
print(f"ideal average, half the bits bright: {ideal_photons / 2:.1f} photons")
print(f"temperature: {temperature:.0f} K")
print(f"thermal voltage kT/e: {thermal_voltage * 1e3:.2f} mV")
print(f"pulse length: {pulse:.1f} ps")
print(f"ideal photocurrent: {photocurrent:.4f} mA")
print(f"saturation current: {saturation_current * 1e6:.1f} nA")
print(f"supply voltage: {supply:.1f} V")
print(f"swing with supply: {biased_swing:.4f} V")
print(f"swing without supply: {unbiased_swing:.4f} V")
print(f"stall voltage from formula: {stall_voltage:.4f} V")
print(f"reset resistance: {resistance:.1f} kiloohm")
print(f"time constant RC: {time_constant:.1f} ps")
print(f"pulse length / RC: {ratio:.3f}")
print(f"leakage factor: {leak_factor:.4f}")
print(f"leaky-node swing with ideal photon number: {without_extra:.4f} V")
print(f"photons with leakage, unit efficiency: {leaky_photons:.1f}")
print(f"efficiency in non-ideal case: {efficiency:.2f}")
print(f"photons with this efficiency, no leakage: {efficient_photons:.1f}")
print(f"photons with efficiency and leakage: {combined_photons:.1f}")
print(f"integrated swing in combined case: {pulse_end:.4f} V")
print(f"bit slot: {slot:.1f} ps")
print(f"voltage left at slot end: {slot_end * 1e3:.2f} mV")
print(f"shot noise from formula: {shot_noise * 1e3:.2f} mV")
print(f"shot noise from sampling: {sampled_swing.std() * 1e3:.2f} mV")
print(f"thermal noise: {thermal_noise:.2f} mV")
print(f"wavelength: {wavelength * 1e9:.0f} nm")
print(f"photon energy: {photon_energy / const.e:.4f} eV")
print(f"ideal optical energy, bright bit: {optical_energy:.4f} fJ")
print(f"combined-case optical energy: {combined_energy:.4f} fJ")
print("every check passed")
```

Printed output:

```
elementary charge: 1.602177e-04 fC
junction capacitance: 0.6 fF
parallel capacitance: 0.4 fF
total capacitance: 1.0 fF
target swing: 1.0 V
charge for the swing: 1.000 fC
pair starting position x0/w: 0.30
step from electron drift: 48.07 microvolt
step from hole drift: 112.15 microvolt
step per collected pair: 160.22 microvolt
ideal mean photons, bright bit: 6241.5
whole pairs counted to reach target: 6242
ideal average, half the bits bright: 3120.8 photons
temperature: 300 K
thermal voltage kT/e: 25.85 mV
pulse length: 5.0 ps
ideal photocurrent: 0.2000 mA
saturation current: 1.0 nA
supply voltage: 2.0 V
swing with supply: 1.0000 V
swing without supply: 0.3156 V
stall voltage from formula: 0.3156 V
reset resistance: 25.0 kiloohm
time constant RC: 25.0 ps
pulse length / RC: 0.200
leakage factor: 1.1033
leaky-node swing with ideal photon number: 0.9063 V
photons with leakage, unit efficiency: 6886.5
efficiency in non-ideal case: 0.80
photons with this efficiency, no leakage: 7801.9
photons with efficiency and leakage: 8608.1
integrated swing in combined case: 1.0000 V
bit slot: 100.0 ps
voltage left at slot end: 22.37 mV
shot noise from formula: 12.66 mV
shot noise from sampling: 12.67 mV
thermal noise: 2.04 mV
wavelength: 1550 nm
photon energy: 0.7999 eV
ideal optical energy, bright bit: 0.7999 fJ
combined-case optical energy: 1.1032 fJ
every check passed
```
